**Exact and linearised quasiparticle roots for a one-pole self-energy**

For $\Sigma(\omega)=s+a/(\omega-p)$, the program tests that the exact root $E$ and the linearised energy $E_{\rm lin}$ differ at leading order by $\tfrac12Z\Sigma''(\varepsilon)x_1^2$. Here $\varepsilon$ is the Kohn–Sham energy, $v$ the exchange-correlation expectation value, $Z=1/[1-\Sigma'(\varepsilon)]$ and $x_1=Z[\Sigma(\varepsilon)-v]$. High-precision matrix eigenvalues and numerical derivatives are used to assert the quadratic and cubic coefficients, and a symmetric two-pole case asserts that the quadratic error vanishes with $\Sigma''$. Random parameter sets assert the closed error formula, its sign and the root weights, and partial sums probe the range of convergence. In the worked example the error is −3.933 meV and the leading estimate is −3.840 meV. An added weak pole 0.1 eV above the level makes the estimate fail: the error is +41.53 meV, against an estimate of −149.37 meV. The program also sizes oxide screening and a thermal gap shift from rough inputs.

## Numerical verification

```python
# Result under test: for the self-energy Sigma(w) = s + a/(w - p), the
# quasiparticle root E of E = eps + Sigma(E) - v and its linearised value
# E_lin = eps + Z*S0 differ by 0.5*Z*Sigma''(eps)*(Z*S0)**2 at leading order.
# eps: Kohn-Sham energy; v: exchange-correlation potential; c = s - v;
# p, a: pole energy and strength; d = eps - p; S0 = Sigma(eps) - v;
# Z = 1/(1 - Sigma'(eps)); x1 = Z*S0. Energies in eV, strengths in eV^2.
# Roots come from diagonalising a level coupled to one state per pole.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def spectrum(level, static, poles, strengths):
    """All roots and their quasiparticle weights."""
    poles = np.asarray(poles, float)
    matrix = np.diag(np.concatenate(([level + static], poles)))
    matrix[0, 1:] = matrix[1:, 0] = np.sqrt(strengths)
    energies, vectors = np.linalg.eigh(matrix)
    return energies, vectors[0]**2


def same_side_root(level, static, pole, strength):
    energies, weights = spectrum(level, static, [pole], [strength])
    index = 0 if level < pole else 1
    return energies[index], weights[index]


# --- Small-correction limit at high precision ---
mp.mp.dps = 50


def small_correction(poles, strengths):
    """Level at zero; derivatives are taken numerically."""
    def sigma(w):
        return sum(a / (w - p) for a, p in zip(strengths, poles))
    S0 = mp.mpf(10)**(-8)
    size = len(poles) + 1
    matrix = mp.zeros(size)
    matrix[0, 0] = S0 - sigma(mp.mpf(0))
    for j in range(1, size):
        matrix[j, j] = poles[j - 1]
        matrix[0, j] = matrix[j, 0] = mp.sqrt(strengths[j - 1])
    values = mp.eigsy(matrix, eigvals_only=True)
    root = min([values[j] for j in range(size)], key=abs)
    first, second, third = [mp.diff(sigma, 0, n) for n in (1, 2, 3)]
    Z = 1 / (1 - first)
    return S0, Z, second, third, root - Z * S0


for pole, strength in ((12, 36), (-5, 20), (3, 2)):
    p, a = mp.mpf(pole), mp.mpf(strength)
    S0, Z, second, third, error = small_correction([p], [a])
    d, x1 = -p, Z * S0
    assert abs(second - 2 * a / d**3) < mp.mpf(10)**(-20)
    assert abs(error / S0**2 / (Z**3 * second / 2) - 1) < 1e-6
    cubic = (error - Z * second * x1**2 / 2) / x1**3
    assert abs(cubic - (1 - Z) * (1 - 2 * Z) / d**2) < 1e-6 * abs(1 / d**2)

# Control: symmetric poles cancel the curvature, and the quadratic error goes
S0, Z, second, third, error = small_correction(
    [mp.mpf(12), mp.mpf(-12)], [mp.mpf(18), mp.mpf(18)])
control_x1 = Z * S0
assert abs(second) < mp.mpf(10)**(-20)
assert abs(error / control_x1**3 / (Z * third / 6) - 1) < 1e-6

# --- Exact error, its sign, and the weights for random parameters ---
rng = np.random.default_rng(7)


def complex_step_slope(w, pole, strength):
    step = 1e-30
    return (strength / (w + 1j * step - pole)).imag / step


for _ in range(500):
    level, static = rng.uniform(-3, 3), rng.uniform(-20, 20)
    d = rng.choice([-1, 1]) * rng.uniform(2, 15)
    strength, pole = rng.uniform(1, 60), level - d
    E, weight = same_side_root(level, static, pole, strength)
    Z = 1 / (1 - complex_step_slope(level, pole, strength))
    E_lin = level + Z * (static + strength / d)
    formula = (1 - Z) * (E - level)**2 / (E - pole)
    assert abs(E - E_lin - formula) < 1e-8 * (1 + abs(formula))
    assert (E - E_lin) * d > 0
    root_slope = complex_step_slope(E, pole, strength)
    assert abs(weight - 1 / (1 - root_slope)) < 1e-9
    assert (weight > 0.5) == ((static + d) * d > 0)

# --- Range of convergence of the series in x1/d ---
Z, d, strength = 0.8, -12.0, 36.0
terms = 400
coef = np.zeros(terms + 1)
coef[1] = 1.0
for n in range(2, terms + 1):
    coef[n] = coef[n - 1] - Z * np.dot(coef[1:n], coef[n - 1:0:-1])
powers = np.arange(terms + 1)
for u1 in (0.9, -0.9):
    static = u1 * d / Z - strength / d
    root, _ = same_side_root(0.0, static, -d, strength)
    assert abs(np.sum(coef * u1**powers) - root / d) < 1e-9
assert np.max(np.abs(coef[-20:] * 1.1**powers[-20:])) > 1e6


# --- Worked example: empty band edge, energies measured from eps ---
def study(S0, offsets, strengths):
    w, a = np.asarray(offsets, float), np.asarray(strengths, float)
    static = S0 + np.sum(a / w)
    slope, curvature = -np.sum(a / w**2), -2 * np.sum(a / w**3)
    Z = 1 / (1 - slope)
    energies, weights = spectrum(0.0, static, w, a)
    best = np.argmax(weights)
    x1 = Z * S0
    return dict(c=static, slope=slope, curv=curvature, Z=Z, x1=x1,
                x=energies[best], weight=weights[best],
                err=energies[best] - x1, lead=0.5 * Z * curvature * x1**2,
                energies=energies, weights=weights)


S0, offset, strength = 0.6, 12.0, 36.0
main = study(S0, [offset], [strength])


def residual(x):
    return x - main['c'] - strength / (x - offset)


assert abs(brentq(residual, -5, 5, xtol=1e-14) - main['x']) < 1e-11
assert abs(main['err'] / main['lead'] - 1) < 0.05
x1 = main['x1']
newton2 = x1 - residual(x1) / (1 + strength / (x1 - offset)**2)
newton_error = main['x'] - newton2
newton_estimate = 0.5 * main['Z'] * main['curv'] * main['err']**2
# Z and curvature belong to eps, not to x1: hence the 15 percent allowance
assert abs(newton_error / newton_estimate - 1) < 0.15

scan = [(value, study(value, [offset], [strength]))
        for value in (0.3, 0.6, 1.2, 2.4)]
close = study(S0, [6.0], [9.0])
assert abs(close['Z'] - main['Z']) < 1e-12
assert abs(close['err'] / main['err'] - 2) < 0.1

# --- Effects outside the one-pole model ---
nodes, node_weights = np.polynomial.legendre.leggauss(40)
spread_offsets = 12 + 6 * nodes
spread_strengths = strength * node_weights / 2
log_value = strength / 12 * np.log(6 / 18)
assert abs(-np.sum(spread_strengths / spread_offsets) - log_value) < 1e-10
spread = study(S0, spread_offsets, spread_strengths)
two_sided = study(S0, [offset, -14.0], [strength, 12.0])
low = study(S0, [offset, 0.1], [strength, 0.001])
assert abs(spread['err']) > abs(main['err']) > abs(two_sided['err'])
assert low['x1'] > 0.1 and low['err'] > 0 > low['lead']

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
r0, oxide = 4.0, 3.9
kappa = (1 + oxide) / 2
shift = -coulomb * np.log(kappa) / (2 * r0)
integral, _ = quad(lambda q: 1 / (1 + r0 * q) - 1 / (kappa + r0 * q),
                   0, np.inf)
assert abs(-0.5 * coulomb * integral - shift) < 1e-6
on_oxide = study(S0 + shift, [offset], [strength])

temperature, phonon, coupling = 300.0, 0.025, 2.0
kT = const.k * temperature / const.e
occupation = 1 / np.expm1(phonon / kT)
ladder = np.arange(400)
boltzmann = np.exp(-ladder * phonon / kT)
assert abs(np.sum(ladder * boltzmann) / boltzmann.sum() - occupation) < 1e-10
thermal = -2 * coupling * phonon * occupation

print("EXAMPLE (energies measured from the Kohn-Sham level)")
print(f"pole offset p - eps = {offset:.1f} eV")
print(f"pole strength a = {strength:.1f} eV^2")
print(f"static part c = {main['c']:.3f} eV")
print(f"S0 = Sigma(eps) - v = {S0:.3f} eV")
print(f"slope Sigma'(eps) = {main['slope']:.4f}")
print(f"curvature Sigma''(eps) = {main['curv']:.5f} 1/eV")
print(f"Z at eps = {main['Z']:.4f}")
print(f"linearised correction x1 = {main['x1']:.6f} eV")
print(f"exact model correction x = {main['x']:.6f} eV")
print(f"weight at exact root = {main['weight']:.4f}")
print(f"satellite root = {main['energies'][1]:.4f} eV")
print(f"satellite weight = {main['weights'][1]:.4f}")
print(f"error E - E_lin = {1e3 * main['err']:.3f} meV")
print(f"leading estimate = {1e3 * main['lead']:.3f} meV")
print(f"error if Z is set to 1 = {1e3 * (main['x'] - S0):.1f} meV")
print(f"error after second Newton step = {1e6 * newton_error:.3f} microeV")
print(f"curvature estimate of it = {1e6 * newton_estimate:.3f} microeV")
print("SCAN of S0, same pole")
for value, row in scan:
    print(f"S0 = {value:.1f} eV: x1 = {row['x1']:.3f} eV, "
          f"error = {1e3 * row['err']:.3f} meV, "
          f"leading = {1e3 * row['lead']:.3f} meV")
print("CHANGED OR ADDED POLES, S0 = 0.6 eV")
for label, row in (("pole at 6 eV, a = 9 eV^2", close),
                   ("strength spread over 6-18 eV", spread),
                   ("added pole at -14 eV, 12 eV^2", two_sided),
                   ("added pole at 0.1 eV, 0.001 eV^2", low)):
    print(f"{label}: Z = {row['Z']:.4f}")
    print(f"  x1 = {row['x1']:.4f} eV, x = {row['x']:.4f} eV")
    print(f"  error = {1e3 * row['err']:.2f} meV, "
          f"leading = {1e3 * row['lead']:.2f} meV")
print("ENVIRONMENT (rough inputs)")
print(f"sheet screening length r0 = {r0:.1f} nm")
print(f"oxide constant = {oxide:.1f}, mean kappa = {kappa:.2f}")
print(f"oxide shift of empty edge = {1e3 * shift:.0f} meV")
print(f"linearisation error on oxide = {1e3 * on_oxide['err']:.2f} meV")
print(f"T = {temperature:.0f} K, kT = {1e3 * kT:.1f} meV")
print(f"phonon energy = {1e3 * phonon:.0f} meV, coupling S = {coupling:.1f}")
print(f"phonon occupation = {occupation:.3f}")
print(f"thermal gap shift from 0 K = {1e3 * thermal:.0f} meV")
print("tests ok")
```

Running it gives:

```
EXAMPLE (energies measured from the Kohn-Sham level)
pole offset p - eps = 12.0 eV
pole strength a = 36.0 eV^2
static part c = 3.600 eV
S0 = Sigma(eps) - v = 0.600 eV
slope Sigma'(eps) = -0.2500
curvature Sigma''(eps) = -0.04167 1/eV
Z at eps = 0.8000
linearised correction x1 = 0.480000 eV
exact model correction x = 0.476067 eV
weight at exact root = 0.7867
satellite root = 15.1239 eV
satellite weight = 0.2133
error E - E_lin = -3.933 meV
leading estimate = -3.840 meV
error if Z is set to 1 = -123.9 meV
error after second Newton step = -0.286 microeV
curvature estimate of it = -0.258 microeV
SCAN of S0, same pole
S0 = 0.3 eV: x1 = 0.240 eV, error = -0.972 meV, leading = -0.960 meV
S0 = 0.6 eV: x1 = 0.480 eV, error = -3.933 meV, leading = -3.840 meV
S0 = 1.2 eV: x1 = 0.960 eV, error = -16.116 meV, leading = -15.360 meV
S0 = 2.4 eV: x1 = 1.920 eV, error = -67.627 meV, leading = -61.440 meV
CHANGED OR ADDED POLES, S0 = 0.6 eV
pole at 6 eV, a = 9 eV^2: Z = 0.8000
  x1 = 0.4800 eV, x = 0.4719 eV
  error = -8.06 meV, leading = -7.68 meV
strength spread over 6-18 eV: Z = 0.7500
  x1 = 0.4500 eV, x = 0.4442 eV
  error = -5.79 meV, leading = -5.63 meV
added pole at -14 eV, 12 eV^2: Z = 0.7626
  x1 = 0.4576 eV, x = 0.4548 eV
  error = -2.75 meV, leading = -2.63 meV
added pole at 0.1 eV, 0.001 eV^2: Z = 0.7407
  x1 = 0.4444 eV, x = 0.4860 eV
  error = 41.53 meV, leading = -149.37 meV
ENVIRONMENT (rough inputs)
sheet screening length r0 = 4.0 nm
oxide constant = 3.9, mean kappa = 2.45
oxide shift of empty edge = -161 meV
linearisation error on oxide = -2.09 meV
T = 300 K, kT = 25.9 meV
phonon energy = 25 meV, coupling S = 2.0
phonon occupation = 0.613
thermal gap shift from 0 K = -61 meV
tests ok
```
